# Double-saturation characteristic of a pinned n-n heterojunction

## 1. Conventions

- Side 1 (Ge) fills $x<0$ and side 2 (Si) fills $x>0$. Both are n-type.
- $e>0$ is the elementary charge, $k$ the Boltzmann constant and $T$ the common temperature. Energies are electron energies.
- $F_1$ and $F_2$ are the Fermi levels in the two neutral bulks, and $F_m$ is that of the interface sheet.
- The applied voltage is $V=(F_1-F_2)/e$. Positive $V$ makes side 2 electrically positive.
- $J$ is the conventional current density from side 2 to side 1. Positive $J$ therefore means electrons moving from side 1 to side 2.
- $\phi$ is the electrostatic potential, and $\delta=\phi(0^+)-\phi(0^-)$ is its step across the sheet. A dipole layer gives $\delta\neq0$.
- $\Delta E_c=E_{c2}-E_{c1}$ is the conduction-band offset at the interface for $\delta=0$.

## 2. Premises

1. **Metal sheet.** The interface states form a thin layer with one Fermi level $F_m$ and lattice temperature $T$. Every electron arriving from either semiconductor is absorbed and thermalised there, so no electron crosses directly.
2. **Pinning.** The density of interface states is so large that $F_m$ stays fixed relative to both interface band edges under bias. The step $\delta$ is also independent of bias.
3. **Floating sheet.** There is no third terminal, the state is steady, and hole currents, generation and recombination are left out.
4. **Emission-limited transport.** On side $j$, electrons moving toward the sheet are occupied according to $F_j$ right up to the interface. Tunnelling and image-force lowering are left out.
5. **Bands.** Each side has one isotropic parabolic conduction valley of mass $m_j$, twofold degenerate in spin, with Boltzmann occupation.
6. **Doping.** Donors are uniform and fully ionised, and each side has a fully depleted layer next to the sheet.
7. **Voltage.** Ohmic drops in the neutral bulks are left out.

## 3. Barriers and band offset

The barriers seen from the sheet are

$$\Phi_1=E_{c1}(0^-)-F_m,\qquad \Phi_2=E_{c2}(0^+)-F_m .$$

Subtraction removes the common level $F_m$:

$$\Phi_2-\Phi_1=E_{c2}(0^+)-E_{c1}(0^-).$$

A potential step $\delta$ lowers electron energies on side 2 by $e\delta$ relative to side 1. Hence

$$\boxed{\Phi_2-\Phi_1=\Delta E_c-e\delta}$$

Without a dipole, the barrier difference equals $\Delta E_c$. Net charge on a thin sheet changes the electric field across it but leaves the potential continuous, so net charge alone does not alter this equality.

## 4. Current between one semiconductor and the sheet

Consider electrons of side $j$ moving toward the sheet. Let $q_x>0$ be the wave-vector component in that direction. Their current density is

$$J_j^{\rm abs}=e\,\frac{2}{(2\pi)^3}\int_{q_x>0}\frac{\hbar q_x}{m_j}\,
\exp\!\left[-\frac{E_{cj}(0)+\hbar^2q^2/2m_j-F_j}{kT}\right]d^3q .$$

The integral factorises. The normal component gives

$$\int_0^\infty\frac{\hbar q_x}{m_j}e^{-\hbar^2q_x^2/2m_jkT}\,dq_x=\frac{kT}{\hbar},$$

and the two lateral components together give $2\pi m_jkT/\hbar^2$. With $h=2\pi\hbar$,

$$J_j^{\rm abs}=A_jT^2\exp\!\left[-\frac{E_{cj}(0)-F_j}{kT}\right],\qquad
A_j=\frac{4\pi e m_jk^2}{h^3}.$$

Define the saturation current densities

$$J_j=A_jT^2e^{-\Phi_j/kT},\qquad j=1,2 .$$

**Emission from the sheet.** If $F_j=F_m$, side $j$ and the sheet are in mutual equilibrium. Absorption then equals $J_j$, and zero net current requires emission to equal $J_j$ as well. Emission depends on $T$, on the sheet occupation and on $\Phi_j$. Premises 1 and 2 keep these fixed, so emission remains $J_j$ under bias.

**Partial voltages.** Split the applied voltage at the sheet:

$$V_1=\frac{F_1-F_m}{e},\qquad V_2=\frac{F_m-F_2}{e},\qquad V=V_1+V_2 .$$

On side 1, $E_{c1}(0^-)-F_1=\Phi_1-eV_1$. Absorption minus emission gives

$$J=J_1\left(e^{eV_1/kT}-1\right).\tag{1}$$

On side 2, $E_{c2}(0^+)-F_2=\Phi_2+eV_2$. Emission minus absorption gives

$$J=J_2\left(1-e^{-eV_2/kT}\right).\tag{2}$$

The same $J$ stands in both equations because a steady floating sheet passes on as much charge as it receives. For $V>0$, diode 1 is forward biased and diode 2 is reverse biased. The roles interchange for $V<0$.

## 5. Elimination of the sheet potential

Equations (1) and (2) give

$$e^{eV_1/kT}=1+\frac{J}{J_1},\qquad e^{-eV_2/kT}=1-\frac{J}{J_2}.$$

Divide the first by the second and write $u=e^{eV/kT}$:

$$u=\frac{1+J/J_1}{1-J/J_2}.$$

Multiply out and collect $J$:

$$u-1=J\left(\frac1{J_1}+\frac{u}{J_2}\right)=J\,\frac{J_2+J_1u}{J_1J_2}.$$

Therefore

$$\boxed{J=\frac{J_1J_2\left(e^{eV/kT}-1\right)}{J_2+J_1e^{eV/kT}}}\tag{3}$$

**Saturation.** For $V\to+\infty$, $u\to\infty$ and $J\to J_2$. For $V\to-\infty$, $u\to0$ and $J\to-J_1$. In each direction the reverse-biased diode sets the limit.

**Two special cases.**

- If $J_1=J_2=J_s$, then $J=J_s\tanh(eV/2kT)$, which is odd in $V$.
- If $J_1\to\infty$ at fixed $V$ and $J_2$, then $J\to J_2(1-e^{-eV/kT})$, the characteristic of diode 2 alone.

## 6. Differential resistance

Take logarithms of the relations in Section 5 and add the partial voltages:

$$V=\frac{kT}{e}\left[\ln\!\left(1+\frac J{J_1}\right)-\ln\!\left(1-\frac J{J_2}\right)\right].$$

Differentiation gives the resistance for unit area,

$$r=\frac{dV}{dJ}=\frac{kT}{e}\left(\frac1{J_1+J}+\frac1{J_2-J}\right).\tag{4}$$

The two terms are the differential resistances of the two diodes in series. At zero bias, $J=0$ and

$$\boxed{r_0=\frac{kT}{e}\left(\frac1{J_1}+\frac1{J_2}\right)}$$

The smaller saturation current contributes the larger term.

## 7. Inflection point and band offset

Define $V_0=(kT/e)\ln(J_2/J_1)$ and $w=e^{e(V-V_0)/kT}=uJ_1/J_2$. Equation (3) becomes

$$J=\frac{J_2w-J_1}{1+w}.$$

Since $(w-1)/(w+1)=\tanh[e(V-V_0)/2kT]$,

$$J=\frac{J_2-J_1}{2}+\frac{J_1+J_2}{2}\tanh\frac{e(V-V_0)}{2kT}.\tag{5}$$

The curve is a shifted hyperbolic tangent. Its slope is greatest at the inflection point $V=V_0$, where

$$\left.\frac{dJ}{dV}\right|_{V_0}=\frac{e(J_1+J_2)}{4kT}.$$

Insert the saturation currents of Section 4 into $V_0$. The factors $T^2$ cancel, and $A_2/A_1=m_2/m_1$:

$$eV_0=kT\ln\frac{m_2}{m_1}-(\Phi_2-\Phi_1)
=kT\ln\frac{m_2}{m_1}-\Delta E_c+e\delta .\tag{6}$$

The inflection point thus determines $\Delta E_c-e\delta$ once the mass ratio is known. It does not separate an offset from a dipole.

## 8. Voltage division and depletion

Put (3) back into the relations of Section 5:

$$e^{eV_1/kT}=\frac{u(J_1+J_2)}{J_2+J_1u},\qquad
e^{-eV_2/kT}=\frac{J_1+J_2}{J_2+J_1u}.$$

Both $V_1$ and $V_2$ increase with $V$. Their limits give the bounds

$$V_1<\frac{kT}{e}\ln\!\left(1+\frac{J_2}{J_1}\right),\qquad
V_2>-\frac{kT}{e}\ln\!\left(1+\frac{J_1}{J_2}\right).$$

The forward voltage on either diode is therefore bounded, however large $|V|$ becomes.

Let $\zeta_j=E_{cj}-F_j$ in the neutral bulk. With donor density $N_j$ and Boltzmann occupation,

$$\zeta_j=kT\ln\frac{N_{cj}}{N_j},\qquad N_{cj}=2\left(\frac{2\pi m_jkT}{h^2}\right)^{3/2}.$$

The upward band bendings toward the sheet are

$$B_1=\Phi_1-\zeta_1-eV_1,\qquad B_2=\Phi_2-\zeta_2+eV_2 .$$

Combined with the bounds on $V_1$ and $V_2$,

$$B_1>\Phi_1-\zeta_1-kT\ln\!\left(1+\frac{J_2}{J_1}\right),\qquad
B_2>\Phi_2-\zeta_2-kT\ln\!\left(1+\frac{J_1}{J_2}\right).\tag{7}$$

If both right-hand sides are positive, the bands on both sides bend upward toward the sheet at every bias.

## 9. Pinning in terms of the state density

Let $\epsilon_j$ be the permittivity and $W_j$ the depletion width. At distance $s$ from the sheet, Gauss's law gives a field of magnitude $eN_j(W_j-s)/\epsilon_j$. Integration over the layer yields

$$B_j=\frac{e^2N_jW_j^2}{2\epsilon_j},\qquad
N_jW_j=\sqrt{\frac{2\epsilon_jN_jB_j}{e^2}} .$$

Overall neutrality requires a change of bias to alter the number of sheet electrons per area by

$$\Delta n_s=\Delta(N_1W_1+N_2W_2).$$

Let the sheet have a constant density of states $D$ per energy and area, with its states locked to the interface band edges. The sheet level then rises relative to these edges by $\Delta n_s/D$, and both barriers fall by this amount. For given depletion charges the shift vanishes as $D\to\infty$, which is the pinned limit of premise 2.

## 10. Illustration: n-Ge/n-Si alloyed junction

The junction is modelled as abrupt, without a dipole, at 300 K. Both sides have a donor density of 10¹⁶ cm⁻³.

**Compiled inputs.** The 300 K band gaps are 0.66 eV for Ge and 1.12 eV for Si (listed by Wing 2021). The 300 K static dielectric constants are 16.2 and 11.7 (Ioffe Institute).

**Assumed model parameters.**

- The valence-band edge of Ge lies 0.36 eV above that of Si at the interface.
- The sheet level lies 0.25 eV above the Ge valence-band edge at the interface.
- The masses are $m_1=$ 0.5 and $m_2=$ 1.0 in units of the free-electron mass.
- Each side has one isotropic parabolic valence band, twofold degenerate in spin, of mass $m_v=$ 0.5 in units of the free-electron mass.
- The interface-state density is $D=$ 5 × 10¹⁴ eV⁻¹ cm⁻².

**Barriers.** The gap difference minus the valence-band offset gives $\Delta E_c=$ 0.10 eV. The Ge gap minus the height of the sheet level above the Ge valence edge gives $\Phi_1=$ 0.41 eV. With $\delta=0$, $\Phi_2=\Phi_1+\Delta E_c=$ 0.51 eV.

**Saturation and resistance.** The formulas of Sections 4 and 6 give

- $J_1=$ 0.700 A cm⁻², the limit for negative $V$;
- $J_2=$ 0.0293 A cm⁻², the limit for positive $V$;
- $r_0=$ 0.920 Ω cm².

The smaller limit belongs to positive $V$, where the higher Si barrier is reverse biased.

**Characteristic.** Equation (3) and the voltage division of Section 8 give:

| $V$ (V) | $J$ (A cm⁻²) | $V_1$ (mV) | $V_2$ (mV) |
|---|---|---|---|
| −0.3 | −0.700 | -216.9 | -83.1 |
| −0.1 | −0.457 | -27.3 | -72.7 |
| 0.1 | 0.0286 | 1.0 | 99.0 |
| 0.3 | 0.0293 | 1.1 | 298.9 |

In the first and last rows, the current is within 1 % of its respective limit.

**Offset from the curve.** The inflection point lies at $V_0=$ -82.1 mV. By (6), subtracting $eV_0$ from the mass term $kT\ln(m_2/m_1)=$ 17.9 meV returns $\Delta E_c=$ 100.0 meV.

**Check of the premises.** The lower bounds (7) are 0.233 eV for Ge and 0.224 eV for Si. Both exceed $8kT$, so both layers retain upward bending at every bias.

Let the holes at the interface be in equilibrium with the sheet. Without hole current their Fermi level is flat across each layer and equals $F_m$. With Boltzmann occupation, the hole density at the interface is

$$p_j=N_v\,e^{-(F_m-E_{vj})/kT},\qquad N_v=2\left(\frac{2\pi m_vkT}{h^2}\right)^{3/2},$$

where $E_{vj}$ is the valence-band edge of side $j$ at the interface. This gives 5.6 × 10¹⁴ cm⁻³ for Ge and 5.0 × 10⁸ cm⁻³ for Si, at every bias because of the pinning. Both are below a tenth of the donor density, and the upward bending makes the hole density fall away from the sheet. The hole charge in each layer is therefore less than a tenth of the donor charge. Depletion charges calculated with fixed barriers give sheet-level shifts of 0.10 meV at −0.3 V and 0.16 meV at 0.3 V, relative to zero bias. Both are below $kT/100$.

These currents, voltages and resistance belong to the model with the assumed parameters. Within it, the two plateaus are $-J_1$ and $J_2$, and their ratio, corrected for the masses, gives the conduction-band offset.